# How a 1 V/nm field lowers a metal's barrier

**Question**

I am stuck on this exercise: "Combine the image potential of an electron outside a metal with an extraction field of 1 V/nm, and show that the barrier is lowered by about 1.2 eV."

An electron at distance $z$ from the surface has an image charge at $-z$. The separation is $2z$, so I took the image energy as $-1/(2z)$ in atomic units, added $-Fz$ for the field and looked for the maximum. That gives a lowering of 1.7 eV. Where does the extra factor come from? I also don't see why the work function never enters. And would the result mean anything for a real emitter, say a hot iridium tip?

**Answer**

Your method is sound, but the image energy is too large by a factor of two. The lowering goes as the square root of that energy's coefficient, so your result is too large by $\sqrt2$.

**Conventions.** I use atomic units, $\hbar=m=e=4\pi\varepsilon_0=1$, for the algebra. The metal is a flat, perfect conductor filling $z<0$, and it responds to the electron as it would to a static charge. $F>0$ is the outward force on the electron from the applied field, so the electric field itself points into the metal. Energies are measured from the zero-field vacuum level, which lies one work function $W$ above the Fermi level.

**The image force**

Put the electron, of charge $-1$, at height $z$, and a fictitious charge $+1$ at $-z$. A surface point at lateral distance $\rho$ is $\sqrt{\rho^2+z^2}$ away from both, so their potentials cancel over the whole surface. This is what a conductor requires of the potential due to the electron and the charge it induces.

No other solution exists outside the metal. The difference of two solutions would obey Laplace's equation and vanish on the surface and at infinity. Such a function has no maximum or minimum in between, so it is zero.

The real induced charge therefore attracts the electron as the image would, across a distance $2z$:

$$
\text{attraction}=\frac{1}{(2z)^2}=\frac{1}{4z^2}.
$$

**The image energy, and your factor of two**

The energy is minus the work needed to carry the electron from $z$ to infinity:

$$
U_{\rm im}(z)=-\int_z^\infty\frac{ds}{4s^2}
=-\left[-\frac{1}{4s}\right]_z^\infty=-\frac{1}{4z}.
$$

Your expression is the energy of an electron near a charge nailed down at $-z$. In that case the force at a later position $s$ would be $1/(s+z)^2$, and the work would be

$$
\int_z^\infty\frac{ds}{(s+z)^2}=\frac{1}{2z}.
$$

The image is not nailed down. When the electron is at $s$, its image is at $-s$, and the force is the weaker $1/(2s)^2$. The work comes out half as large.

**Adding the field and finding the top**

A constant outward force $F$ contributes $-Fz$, so

$$
U(z)=-\frac{1}{4z}-Fz .
$$

Setting the slope to zero gives

$$
U'(z)=\frac{1}{4z^2}-F=0
\quad\Rightarrow\quad z^2=\frac{1}{4F}
\quad\Rightarrow\quad z_m=\frac{1}{2\sqrt F}.
$$

At this point the attraction back to the metal balances the outward pull. The second derivative, $U''=-1/(2z^3)$, is negative, so this is a maximum. Its height is

$$
U(z_m)=-\frac{2\sqrt F}{4}-\frac{F}{2\sqrt F}
=-\frac{\sqrt F}{2}-\frac{\sqrt F}{2}=-\sqrt F .
$$

Image and field each supply half of the lowering. Completing the square confirms that no higher point exists at any $z>0$:

$$
\frac{1}{4z}+Fz=\sqrt F+\left(\frac{1}{2\sqrt z}-\sqrt{Fz}\right)^2\ \ge\ \sqrt F .
$$

The barrier seen from the Fermi level is therefore $W-\sqrt F$. The work function fixes where the vacuum level lies above the Fermi level, but the drop below that vacuum level depends on $F$ alone. This answers your second question.

**Putting in 1 V/nm**

Let $\mathcal E$ be the magnitude of the electric field, so that the force is $e\mathcal E$. With units restored,

$$
U(z)=-\frac{C}{z}-e\mathcal E z,\qquad
C=\frac{e^2}{16\pi\varepsilon_0}=0.360\ \text{eV nm}.
$$

The same steps give $z_m=\sqrt{C/(e\mathcal E)}$ and

$$
\Delta=2\sqrt{C\,e\mathcal E}=\sqrt{\frac{e^3\mathcal E}{4\pi\varepsilon_0}} .
$$

A field of 1 V/nm means $e\mathcal E=1$ eV/nm, so

$$
z_m=\sqrt{0.360}\ \text{nm}=0.600\ \text{nm}\ (6.00\ \text{Å}),\qquad
\Delta=2\sqrt{0.360}\ \text{eV}=1.20\ \text{eV}.
$$

In atomic units the field is $0.0019447$. Its square root is $0.044099$, and multiplying by 27.2114 eV gives 1.20 eV again. With your image energy, $C$ is doubled and $\Delta$ becomes $\sqrt2\times1.20=1.70$ eV, which is the number you found.

A few values show the shape of the barrier: $U=-2.00$ eV at 0.2 nm, $-1.20$ eV at 0.6 nm, $-1.25$ eV at 0.8 nm and $-1.74$ eV at 1.5 nm. The image term makes the steep inner side, and the field makes the gentle outer slope.

**Weak and strong fields**

Because $\Delta\propto\sqrt{\mathcal E}$, four times the field gives twice the lowering, 2.40 eV. As the field goes to zero, the lowering vanishes and the top moves out to infinity.

In the other direction, the top reaches the Fermi level when $\sqrt F=W$. In practical units this is $\mathcal E=W^2/(4Ce)$. For $W=5.3$ eV,

$$
\mathcal E=\frac{5.3^2}{4\times0.360}\ \text{V/nm}=19.5\ \text{V/nm}.
$$

This marks the end of the model's barrier and is not a reliable prediction for a metal. The top would then be $\sqrt{19.5}\approx4.4$ times closer to the surface than at 1 V/nm, at a distance where the atomic structure of the surface can no longer be ignored.

**A hot iridium tip**

Take rough values: $W=5.3$ eV, a temperature of 1800 K and an apex radius of 100 nm, with a local field of 1 V/nm. The remaining barrier is $5.3-1.2=4.1$ eV.

Suppose that every electron with enough energy in its outward motion escapes, and no other does. Let $\epsilon$ be that energy, measured from the Fermi level. Electrons arrive at the surface at a rate proportional to $v_z\,dv_z$, hence to $d\epsilon$. Far above the Fermi level their occupation carries the Boltzmann factor $e^{-\epsilon/kT}$, and summing over the sideways motion only multiplies the rate by a constant. The current over a barrier $B\gg kT$ is then

$$
J\propto\int_B^\infty e^{-\epsilon/kT}\,d\epsilon=kT\,e^{-B/kT}.
$$

At fixed temperature and work function, the field multiplies this current by $e^{\Delta/kT}$. With $kT=0.1551$ eV, that is $e^{1.20/0.1551}\approx2300$.

The gain is large, but the current itself stays small. With the standard free-electron prefactor, $J=AT^2e^{-B/kT}$ and $A\approx120$ A cm$^{-2}$ K$^{-2}$, a barrier of 4.1 eV at 1800 K gives about $1.3\times10^{-3}$ A/cm$^2$. Over a hemispherical apex of radius 100 nm, area $2\pi R^2$, that is only about $10^{-12}$ A. A surface with a smaller work function would have the same lowering at the same field, but a smaller remaining barrier: with $W=2.9$ eV the same estimate gives about 4 μA.

**What the simple model leaves out**

*The local field.* $\mathcal E$ is the field at the emitting spot, not the voltage divided by the gap. A sharp tip concentrates the field, and the concentration varies over the apex. Since $\Delta\propto\sqrt{\mathcal E}$, a 10% error in the local field changes $\Delta$ by about 5%, or 0.06 eV.

*The origin of $z$.* The effective image plane of a real metal need not coincide with the outermost atoms. If both terms are measured from the same shifted plane, the top moves but its height does not. If the image plane lies a distance $d$ farther out than the origin of the field term, put $s=z-d$:

$$
U=-\frac{1}{4s}-F(s+d)=\left(-\frac{1}{4s}-Fs\right)-Fd .
$$

The lowering grows by $Fd$. A trial mismatch of 0.05 nm gives 0.05 eV. This shows only how sensitive the result is to a mismatch. In a metal that screens linearly, the two planes coincide for a distant electron, and this correction then disappears.

*Curvature.* Treat the apex as a sphere of radius $R$ held at fixed potential, with the electron at distance $r$ from its centre. An image charge $R/r$ at distance $R^2/r$ from the centre cancels the electron's potential on the sphere, because every surface point is closer to the image than to the electron by the factor $R/r$. The attraction is

$$
\frac{R/r}{(r-R^2/r)^2}=\frac{Rr}{(r^2-R^2)^2},
$$

and integrating it from $r$ to infinity gives $R/[2(r^2-R^2)]$. The applied force falls off as $FR^2/r^2$. With $r=R+h$, the energy is

$$
U(h)=-\frac{R}{2h(2R+h)}-\frac{FRh}{R+h}
\approx-\frac{1}{4h}+\frac{1}{8R}-Fh+\frac{Fh^2}{R}.
$$

The flat barrier has zero slope at its top, so to first order in $1/R$ the top shifts by the correction evaluated there. With $h^2=1/(4F)$ this is

$$
\frac{1}{8R}+\frac{1}{4R}=\frac{3}{8R}.
$$

The correction is positive, so curvature reduces the lowering. For 100 nm the reduction is 0.0054 eV, and maximizing the full sphere expression numerically gives the same value to this accuracy.

*Tunnelling and reflection.* At the Fermi level the barrier is 5.16 nm wide. The semiclassical (WKB) estimate of the penetration probability there is $e^{-G}$, where $G=2\int\sqrt{2(U-E)}\,dz$ is taken across the forbidden region at electron energy $E$. It gives $G=76.8$ and a probability of about $4\times10^{-34}$. The Boltzmann factor at the barrier top is $3.3\times10^{-12}$, so cold emission from the Fermi level is negligible here.

Near the top, waves matter more. I solved the one-dimensional Schrödinger equation numerically, following the image curve inward until it meets a constant interior potential 15 eV below vacuum, a round model value. The transmission at the top is 0.38. Weighting the transmission with the Boltzmann factor gives a current 1.17 times the classical one, with 38% of it carried by electrons below the top.

Two effects compete in that number. Electrons above the top deliver about 0.72 of the classical current, because some are reflected. Tunnelling below the top adds about 0.44. (The parts are rounded separately, so their sum differs from 1.17 in the last digit.) Relative to the classical current at the same field, the net gain is equivalent to a further lowering of $kT\ln1.17\approx0.024$ eV. The zero-field current also loses about 5% to reflection in this model, so the ratio of the current with field to the current without is about 2800 rather than 2300, which corresponds to about 0.03 eV. These figures belong to the model interior chosen here. With the interior 10 eV or 20 eV below vacuum, the factor 1.17 becomes 1.11 or 1.21, because the reflection changes.

*The work function itself.* Crystal face, adsorbed atoms and temperature all change $W$. In this model they move the remaining barrier by the same amount and leave $\Delta$ untouched. A change of 0.3 eV in $W$ alters the current at 1800 K about sevenfold, more than any of the corrections above, so the rough value 5.3 eV limits what can be said about the current of a real tip.

With the trial values assumed here, each of the corrections to the lowering estimated above is at most about 5% of 1.2 eV. The current is more sensitive: an error of 0.06 eV in the barrier changes it by a factor $e^{0.06/0.1551}\approx1.5$. The numerical output below lists the main computed values.

## Values computed for the example and the checks

```
INPUTS
local field                      1.0 V/nm
work function (rough, Ir)        5.3 eV
temperature (rough)              1800 K
tip radius (rough)               100 nm
metal interior below vacuum      15 eV
BARRIER
field in atomic units            0.0019447
sqrt(field) in atomic units      0.044099
hartree energy                   27.2114 eV
image constant e^2/(16 pi eps0)  0.35999 eV nm
U at z = 0.200 nm               -2.000 eV
U at z = 0.600 nm               -1.200 eV
U at z = 0.800 nm               -1.250 eV
U at z = 1.500 nm               -1.740 eV
top position                     0.6000 nm
top position, converted          6.000 angstrom
image part at the top            -0.6000 eV
field part at the top            -0.6000 eV
lowering, formula                1.2000 eV
lowering, numerical maximum      1.2000 eV
remaining barrier                4.100 eV
lowering at four times the field 2.4000 eV
lowering if image were -1/(2z)   1.6970 eV
field that closes the barrier    19.5 V/nm
thermal energy kT                0.1551 eV
classical thermal current gain   2290 times
NEGLECTED EFFECTS
image-plane mismatch, trial      0.05 nm
extra lowering from mismatch     0.050 eV
loss from curvature, numerical   0.00539 eV
loss from curvature, 3/(8R)      0.00540 eV
barrier width at Fermi level     5.16 nm
WKB exponent at Fermi level      76.8
WKB penetration at Fermi level   4.4e-34
Boltzmann factor at barrier top  3.3e-12
wave transmission at the top     0.380
wave/classical thermal current   1.17
share of current below the top   0.38
equivalent further lowering      0.024 eV
```
